# Band Extrema Can Lie Off Every Symmetry Line: a numerical check

```python
"""
Result under test: a square-lattice two-band model with full C4v symmetry and
time reversal can close its gap at generic k, with an open gap on every
symmetry line.
  H(x,y) = A (cos x + cos y - s) sigma_z + B (cos x cos y - p) sigma_x
x, y : Bloch phases (wavevector times lattice constant), in radians
A, B : energy scales in hartree;  s, p : dimensionless numbers
The gap closes where cos x, cos y are the two roots of t^2 - s t + p = 0.
H is built from real-space hoppings and diagonalized; the formulas for nodes,
line minima, slopes, curvature and bounds are compared with that numerical H.
"""
import numpy as np
from scipy.optimize import minimize
from scipy.constants import physical_constants

EV = physical_constants["Hartree energy in eV"][0]
A, B, s, p = 0.04, 0.08, 0.2, -0.3
p_control, mass, delta = 0.3, 0.005, 0.005
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)


def hoppings(product, m=0.0, far=0.0):
    """Real-space hopping matrices: list of (lattice vector, 2x2 matrix)."""
    terms = [((0, 0), -A * s * SZ - B * product * SX + m * SY)]
    for R in [(1, 0), (-1, 0), (0, 1), (0, -1)]:
        terms.append((R, A / 2 * SZ))
        terms.append(((2 * R[0], 2 * R[1]), far / 2 * SX))
    for R in [(1, 1), (1, -1), (-1, 1), (-1, -1)]:
        terms.append((R, B / 4 * SX))
    return terms


def bloch(k, terms):
    k = np.asarray(k, float)
    H = np.zeros(k.shape[:-1] + (2, 2), complex)
    for R, M in terms:
        H += np.exp(1j * (k @ np.array(R, float)))[..., None, None] * M
    return H


def gap(k, terms):
    e = np.linalg.eigvalsh(bloch(k, terms))
    return e[..., 1] - e[..., 0]


def mesh(N):
    t = 2 * np.pi * np.arange(N) / N
    return np.stack(np.meshgrid(t, t, indexing="ij"), axis=-1)


def wrap(k):
    return (np.asarray(k) + np.pi) % (2 * np.pi) - np.pi


def refine(k, terms):
    r = minimize(lambda q: gap(q, terms) ** 2, k, method="Nelder-Mead",
                 options=dict(xatol=1e-9, fatol=1e-18, maxiter=1000))
    return r.x


def node_from_roots(product):
    root = np.sqrt(s * s - 4 * product)
    return np.arccos([(s - root) / 2, (s + root) / 2])


def loop_phase(points, terms):
    """Berry phase of the lower band on a closed loop (end not repeated)."""
    vec = np.linalg.eigh(bloch(points, terms))[1][:, :, 0]
    overlaps = np.sum(vec.conj() * np.roll(vec, -1, axis=0), axis=1)
    return abs(np.angle(np.prod(overlaps / abs(overlaps))))


base, control = hoppings(p), hoppings(p_control)
massive = hoppings(p, m=mass)
rng = np.random.default_rng(4)

# Symmetry: point operations and time reversal, and its loss with sigma_y
for x, y in rng.uniform(-np.pi, np.pi, (5, 2)):
    images = [(a * q[0], b * q[1]) for q in ((x, y), (y, x))
              for a in (1, -1) for b in (1, -1)]
    for terms in (base, massive):
        assert np.allclose(bloch(images, terms), bloch((x, y), terms), atol=1e-14)
    assert np.allclose(bloch((-x, -y), base).conj(), bloch((x, y), base), atol=1e-14)
    assert not np.allclose(bloch((-x, -y), massive).conj(),
                           bloch((x, y), massive), atol=1e-4)

# Search the whole zone for nodes, then compare with the roots
k48 = mesh(48)
g48 = gap(k48, base)
is_min = np.ones_like(g48, bool)
for i in (-1, 0, 1):
    for j in (-1, 0, 1):
        is_min &= g48 <= np.roll(g48, (i, j), axis=(0, 1)) + 1e-14
found = []
for start in k48[is_min]:
    k = refine(start, base)
    if gap(k, base) < 1e-8:
        if all(np.linalg.norm(wrap(k - q)) > 1e-5 for q in found):
            found.append(wrap(k))
node = node_from_roots(p)
expected = [(a * q[0], b * q[1]) for q in (node, node[::-1])
            for a in (1, -1) for b in (1, -1)]
assert len(found) == 8
for q in expected:
    assert min(np.linalg.norm(wrap(k - np.array(q))) for k in found) < 1e-6
distance = min(node[1], np.pi - node[0], (node[0] - node[1]) / np.sqrt(2))
assert distance > 0.1

# Minimum gaps on the symmetry lines: sampling against closed forms
t = np.linspace(0, np.pi, 4001)
lines = {"Gamma-X": np.stack([t, 0 * t], -1),
         "X-M": np.stack([0 * t + np.pi, t], -1),
         "Gamma-M": np.stack([t, t], -1)}


def line_formula(product):
    n = A * A + B * B
    cos_gx = (A * A * (s - 1) + B * B * product) / n
    cos_xm = (A * A * (s + 1) - B * B * product) / n
    assert abs(cos_gx) <= 1 and abs(cos_xm) <= 1
    r = np.roots([B * B, 0, 2 * A * A - B * B * product, -A * A * s])
    r = r[abs(r.imag) < 1e-10].real
    assert len(r) == 1 and abs(r[0]) <= 1
    diag = 2 * np.hypot(A * (2 * r[0] - s), B * (r[0] ** 2 - product))
    pre = 2 * A * B / np.sqrt(n)
    return {"Gamma-X": (pre * abs(1 - s + product), cos_gx),
            "X-M": (pre * abs(1 + s + product), cos_xm),
            "Gamma-M": (diag, r[0])}


sampled = {}
for label, product, terms in (("base", p, base), ("control", p_control, control)):
    formula = line_formula(product)
    for name, path in lines.items():
        g = gap(path, terms)
        sampled[label, name] = g.min()
        assert abs(g.min() - formula[name][0]) < 1e-7
        moving = path[g.argmin(), 1 if name == "X-M" else 0]
        assert abs(np.cos(moving) - formula[name][1]) < 2e-3
base_lines = line_formula(p)
plot_gap = min(sampled["base", n] for n in lines)
control_gap = min(sampled["control", n] for n in lines)

# Jacobian determinant by finite differences of the matrix elements
def components(k):
    H = bloch(k, base)
    return np.array([(H[0, 0] - H[1, 1]).real / 2, H[0, 1].real])


def numerical_jacobian(k, h=1e-5):
    return np.stack([(components(k + h * e) - components(k - h * e)) / (2 * h)
                     for e in np.eye(2)], axis=1)


for k in rng.uniform(-np.pi, np.pi, (10, 2)):
    det = A * B * np.sin(k[0]) * np.sin(k[1]) * (np.cos(k[0]) - np.cos(k[1]))
    assert abs(np.linalg.det(numerical_jacobian(k)) - det) < 1e-10

# Linear cone at the node
sx, sy = np.sin(node)
u, v = np.cos(node)
J = -np.array([[A * sx, A * sy], [B * sx * v, B * sy * u]])
slopes = np.linalg.svd(J, compute_uv=False)
for angle in np.linspace(0, 2 * np.pi, 12, endpoint=False):
    q = 1e-4 * np.array([np.cos(angle), np.sin(angle)])
    assert abs(gap(node + q, base) / (2 * np.linalg.norm(J @ q)) - 1) < 2e-3

# The apparent minimum on Gamma-X is a saddle
uc = base_lines["Gamma-X"][1]
f0, g0 = A * (uc + 1 - s), B * (uc - p)
curvature = -2 * (A * f0 + B * g0 * uc) / np.hypot(f0, g0)
xc, h = np.arccos(uc), 1e-3
numeric = (gap((xc, h), base) - 2 * gap((xc, 0), base) + gap((xc, -h), base)) / h**2
assert abs(numeric - curvature) < 1e-5 and numeric < 0

# Eigenvectors on the plotted loop, with and without an enclosed node
loop = np.concatenate([lines["Gamma-X"][:-1], lines["X-M"][:-1],
                       lines["Gamma-M"][::-1][:-1]])
phase_base, phase_control = loop_phase(loop, base), loop_phase(loop, control)
assert abs(phase_base - np.pi) < 1e-8 and phase_control < 1e-8

# Without a node the zone minimum lies on a line
control_mesh = gap(mesh(300), control).min()
assert control_mesh >= control_gap - 1e-7

# Mesh gaps and their guaranteed error bound
rate = np.sqrt(2 * A * A + B * B)
mesh_rows = []
for N in (12, 48, 192):
    bound = 2 * np.sqrt(2) * np.pi * rate / N
    value = gap(mesh(N), base).min()
    assert value <= bound
    assert control_gap >= gap(mesh(N), control).min() - bound
    mesh_rows.append((N, value, bound))
control_certified = control_mesh - 2 * np.sqrt(2) * np.pi * rate / 300
assert control_certified > 0

# A real symmetric perturbation moves the node; sigma_y opens it
shifted_terms = hoppings(p, far=delta)
shifted = refine(node, shifted_terms)
p_new = (B * p + 2 * delta * (1 - s * s)) / (B - 4 * delta)
assert gap(shifted, shifted_terms) < 1e-8
assert np.allclose(shifted, node_from_roots(p_new), atol=1e-6)
k_mass = refine(node + 0.05, massive)
gap_mass = gap(k_mass, massive)
assert np.allclose(k_mass, node, atol=1e-5) and abs(gap_mass - 2 * mass) < 1e-9
assert gap(mesh(192), massive).min() >= gap_mass - 1e-10
plot_mass = min(gap(path, massive).min() for path in lines.values())
assert abs(plot_mass - np.hypot(plot_gap, 2 * mass)) < 1e-8

print(f"A = {A:.3f} hartree, B = {B:.3f} hartree, s = {s:.2f}, p = {p:.2f}")
print(f"on-site sigma_z term: {-A*s:.4f} hartree")
print(f"on-site sigma_x term: {-B*p:.4f} hartree")
print(f"neighbour hopping A/2: {A/2:.4f} hartree")
print(f"diagonal hopping B/4: {B/4:.4f} hartree")
print(f"roots (cos x, cos y) at node: {u:.4f}, {v:.4f}")
print(f"node (x, y): {node[0]:.4f}, {node[1]:.4f} rad")
print(f"number of nodes found in the zone: {len(found)}")
print(f"largest gap at the found nodes: {max(gap(np.array(found), base)):.1e} hartree")
print(f"distance of node to nearest symmetry line: {distance:.4f} rad")
for name, k in (("Gamma", (0, 0)), ("X", (np.pi, 0)), ("M", (np.pi, np.pi))):
    print(f"gap at {name}: {gap(k, base):.4f} hartree")
for name in lines:
    print(f"minimum gap on {name}: {sampled['base', name]:.5f} hartree, "
          f"at cosine {base_lines[name][1]:.4f}")
print(f"gap read from the band plot: {plot_gap:.5f} hartree = {plot_gap*EV:.3f} eV")
print(f"cone slopes of upper band: {slopes[0]:.5f}, {slopes[1]:.5f} hartree/rad")
print(f"Jacobian determinant at node: {np.linalg.det(J):.3e} hartree^2/rad^2")
print(f"normal curvature of gap at Gamma-X minimum: {numeric:.4f} hartree/rad^2")
print(f"loop phase / pi, node inside: {phase_base/np.pi:.4f}")
print(f"loop phase / pi, control: {phase_control/np.pi:.4f}")
for N, value, bound in mesh_rows:
    print(f"mesh {N}x{N}: minimum gap {value:.5f}, error bound {bound:.5f} hartree")
print(f"control p: {p_control:.2f}")
for name in lines:
    print(f"control minimum gap on {name}: {sampled['control', name]:.5f} hartree")
print(f"control minimum gap, 300x300 mesh: {control_mesh:.5f} hartree")
print(f"control certified lower bound, 300x300: {control_certified:.5f} hartree")
print(f"perturbation delta: {delta:.4f} hartree, effective p: {p_new:.4f}")
print(f"moved node (x, y): {shifted[0]:.4f}, {shifted[1]:.4f} rad")
print(f"sigma_y term m: {mass:.4f} hartree")
print(f"true gap with m: {gap_mass:.5f} hartree = {gap_mass*EV:.3f} eV")
print(f"plotted gap with m: {plot_mass:.5f} hartree = {plot_mass*EV:.3f} eV")
print("OK")
```

Output:

```
A = 0.040 hartree, B = 0.080 hartree, s = 0.20, p = -0.30
on-site sigma_z term: -0.0080 hartree
on-site sigma_x term: 0.0240 hartree
neighbour hopping A/2: 0.0200 hartree
diagonal hopping B/4: 0.0200 hartree
roots (cos x, cos y) at node: -0.4568, 0.6568
node (x, y): 2.0452, 0.8543 rad
number of nodes found in the zone: 8
largest gap at the found nodes: 3.8e-11 hartree
distance of node to nearest symmetry line: 0.8421 rad
gap at Gamma: 0.2530 hartree
gap at X: 0.1131 hartree
gap at M: 0.2725 hartree
minimum gap on Gamma-X: 0.03578 hartree, at cosine -0.4000
minimum gap on X-M: 0.06440 hartree, at cosine 0.4800
minimum gap on Gamma-M: 0.04899 hartree, at cosine 0.0622
gap read from the band plot: 0.03578 hartree = 0.974 eV
cone slopes of upper band: 0.05896, 0.04054 hartree/rad
Jacobian determinant at node: -2.390e-03 hartree^2/rad^2
normal curvature of gap at Gamma-X minimum: -0.1002 hartree/rad^2
loop phase / pi, node inside: 1.0000
loop phase / pi, control: 0.0000
mesh 12x12: minimum gap 0.01789, error bound 0.07255 hartree
mesh 48x48: minimum gap 0.00733, error bound 0.01814 hartree
mesh 192x192: minimum gap 0.00191, error bound 0.00453 hartree
control p: 0.30
control minimum gap on Gamma-X: 0.07871 hartree
control minimum gap on X-M: 0.10733 hartree
control minimum gap on Gamma-M: 0.04456 hartree
control minimum gap, 300x300 mesh: 0.04456 hartree
control certified lower bound, 300x300: 0.04166 hartree
perturbation delta: 0.0050 hartree, effective p: -0.2400
moved node (x, y): 1.9823, 0.9273 rad
sigma_y term m: 0.0050 hartree
true gap with m: 0.01000 hartree = 0.272 eV
plotted gap with m: 0.03715 hartree = 1.011 eV
OK
```
